# Surface Temperature of a Uniformly Heated Disk on a Half-Space: a numerical check

```python
# Result under test: a uniform heat flux q entering a half-space of conductivity k
# through a disk of radius a gives the steady surface temperature rise
#   T(r) = (2 q a / (pi k)) E(r/a)                        for r <= a,
#   T(r) = (2 q r / (pi k)) [E - (1 - m) K], m = (a/r)^2  for r > a,
# so the edge rise is 2/pi times the centre rise q a / k.
# E, K: complete elliptic integrals (scipy takes the parameter m = modulus squared).
# Dimensionless tests use a = 1, q = 1, k = 1; rises are then in units of q a / k.
# For a crystal axis normal to the surface, k is sqrt(k_r k_z).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import ellipe, ellipk, ellipkm1

pi = np.pi


def surface_rise(x):
    """Derived elliptic formula, x = r/a, in units of q a / k."""
    if x <= 1:
        return 2 / pi * ellipe(x * x)
    m = 1 / x**2
    return 2 * x / pi * (ellipe(m) - (1 - m) * ellipk(m))


def ring_sum(x):
    """Superposition of point sources, summed ring by ring."""
    def ring(s):
        return s * 2 / pi * ellipkm1(((x - s) / (x + s))**2) / (x + s)
    cuts = [0.0, x, 1.0] if 0 < x < 1 else [0.0, 1.0]
    return sum(quad(ring, lo, hi, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
               for lo, hi in zip(cuts[:-1], cuts[1:]))


# The angular mean of 1/distance used in ring_sum, against a plain sum over angle
angles = 2 * pi * np.arange(400) / 400
plain_mean = np.mean(1 / np.sqrt(0.7**2 + 0.4**2 - 2 * 0.7 * 0.4 * np.cos(angles)))
closed_mean = 2 / pi * ellipkm1((0.3 / 1.1)**2) / 1.1
assert abs(plain_mean - closed_mean) < 1e-10

# Elliptic formulas against the ring sums, inside, at the edge and outside
for x in (0.0, 0.3, 0.8, 1.0, 1.3, 3.0):
    assert abs(ring_sum(x) - surface_rise(x)) < 1e-7

# Disk average 8/(3 pi) from ring sums
nodes, weights = np.polynomial.legendre.leggauss(24)
radii, radial_weights = (nodes + 1) / 2, weights / 2
mean_numeric = sum(2 * w * x * ring_sum(x) for x, w in zip(radii, radial_weights))
assert abs(mean_numeric - 8 / (3 * pi)) < 1e-4

# Logarithmic law on both sides of the edge
delta = 1e-3
edge_law = delta / pi * (np.log(8 / delta) - 1)
edge_sum = ring_sum(1.0)
assert abs((ring_sum(1 - delta) - edge_sum) / edge_law - 1) < 0.01
assert abs((edge_sum - ring_sum(1 + delta)) / edge_law - 1) < 0.01


# Finite-volume solution of the heat equation; no point-source formula is used.
def stretched(start, step, ratio, end):
    points = [start]
    while points[-1] < end:
        step *= ratio
        points.append(points[-1] + step)
    return np.array(points)


r_grid = np.concatenate([np.linspace(0, 2, 81), stretched(2.0, 0.025, 1.12, 1e4)[1:]])
z_grid = stretched(0.0, 0.0125 / 1.1, 1.1, 1e4)
edge_node = 40


def solve_heat(k_r=1.0, k_z=1.0, n_depth=None, sheet=0.0, rise=None, base=None):
    """Rise on the grid; outer side and bottom are held at zero rise.
    sheet: conductivity times thickness of a film on the disk.
    rise, base: if given, k is multiplied by base / (base + rise)."""
    z = z_grid[:n_depth]
    nr, nz = len(r_grid), len(z)
    r_face, z_face = (r_grid[1:] + r_grid[:-1]) / 2, (z[1:] + z[:-1]) / 2
    r_edges = np.concatenate([[0], r_face, [r_grid[-1]]])
    height = np.diff(np.concatenate([[0], z_face, [z[-1]]]))
    area = pi * np.diff(r_edges**2)
    radial = k_r * (2 * pi * r_face / np.diff(r_grid))[:, None] * height[None, :]
    axial = k_z * area[:, None] / np.diff(z)[None, :]
    if rise is not None:
        radial = radial / (1 + (rise[1:] + rise[:-1]) / (2 * base))
        axial = axial / (1 + (rise[:, 1:] + rise[:, :-1]) / (2 * base))
    radial[:, 0] += sheet * (r_face < 1) * 2 * pi * r_face / np.diff(r_grid)
    index = np.arange(nr * nz).reshape(nr, nz)
    first = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    second = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    links = np.concatenate([radial.ravel(), axial.ravel()])
    link = coo_matrix((links, (first, second)), shape=(nr * nz, nr * nz)).tocsr()
    link = link + link.T
    matrix = (diags(np.asarray(link.sum(axis=1)).ravel()) - link).tocsr()
    free = index[:-1, :-1].ravel()
    heat = np.zeros((nr, nz))
    heat[:, 0] = pi * np.diff(np.minimum(r_edges, 1)**2)
    result = np.zeros(nr * nz)
    result[free] = spsolve(matrix[free][:, free].tocsc(), heat.ravel()[free],
                           permc_spec="MMD_AT_PLUS_A")
    return result.reshape(nr, nz)


# One per cent allows for the finite grid spacing near the flux jump
field = solve_heat()
for i in (0, 20, edge_node, 60):
    assert abs(field[i, 0] / surface_rise(r_grid[i]) - 1) < 0.01
ratio_grid = field[edge_node, 0] / field[0, 0]
assert abs(ratio_grid * pi / 2 - 1) < 0.01

# Worked example, SI units inside. Material values are rough typical ones.
radius, power, base_T, thickness = 500e-9, 0.5e-3, 300.0, 500e-6
k_c, k_ab = 10.0, 7.0                 # rutile along and across the c axis, W/(m K)
heat_capacity, sound_speed = 2.9e6, 6000.0       # J/(m^3 K), m/s
film_k, film_thickness = 30.0, 20e-9             # thin metal film
interface_resistance, air_k = 1e-8, 0.026        # m^2 K/W, W/(m K)
k_eff = np.sqrt(k_c * k_ab)
flux = power / (pi * radius**2)
centre = flux * radius / k_eff
edge = centre * surface_rise(1.0)

# Anisotropic crystal with its axis normal to the surface
field_axis = solve_heat(k_r=k_ab, k_z=k_c)
assert abs(field_axis[0, 0] * k_eff - 1) < 0.01
assert abs(field_axis[edge_node, 0] / field_axis[0, 0] * pi / 2 - 1) < 0.01

# Conductivity falling as 1/T: transform against a nonlinear grid solution
scaled_base = base_T / centre
nonlinear = field
for _ in range(7):
    nonlinear = solve_heat(rise=nonlinear, base=scaled_base)
for i in (0, edge_node):
    transformed = scaled_base * np.expm1(field[i, 0] / scaled_base)
    assert abs(nonlinear[i, 0] / transformed - 1) < 2e-3
centre_kT = base_T * np.expm1(centre / base_T)
edge_kT = base_T * np.expm1(edge / base_T)
hot_base = 400.0
centre_hot = hot_base * np.expm1(centre * hot_base / base_T / hot_base)

# Cold plane at finite depth; 5 per cent allows for the coarse grid at depth
n_cut = int(np.searchsorted(z_grid, 20.0)) + 1
shift_grid = field[0, 0] - solve_heat(n_depth=n_cut)[0, 0]
assert abs(shift_grid / (np.log(2) / (2 * z_grid[n_cut - 1])) - 1) < 0.05
depth_shift = power * np.log(2) / (2 * pi * k_ab * thickness)

# Metal film on the disk: example value, and the isothermal limit pi/4
# (3 per cent allows for the edge singularity of the isothermal disk).
# The example leaves out the interface resistance. Its edge value converges slowly
# with grid spacing and is about 1 per cent low here for this thin-sheet model.
isothermal = solve_heat(sheet=1e4)
assert abs(isothermal[0, 0] / (pi / 4) - 1) < 0.03
sheet_number = film_k * film_thickness / (k_eff * radius)
filmed = solve_heat(sheet=sheet_number)
centre_film = centre * filmed[0, 0] / field[0, 0]
edge_film = edge * filmed[edge_node, 0] / field[edge_node, 0]

# Crystal axis in the surface plane (along x): point response and edge ratios
k_xyz = np.array([k_c, k_ab, k_ab])


def point_response(position):
    stretched_distance = np.sqrt(np.sum(np.asarray(position)**2 / k_xyz))
    return 1 / (2 * pi * np.sqrt(np.prod(k_xyz)) * stretched_distance)


spot, h = np.array([0.8, 0.5, 0.9]), 1e-3
terms = [k_xyz[i] * (point_response(spot + h * np.eye(3)[i]) - 2 * point_response(spot)
         + point_response(spot - h * np.eye(3)[i])) / h**2 for i in range(3)]
assert abs(sum(terms)) < 1e-4 * max(np.abs(terms))


def outward_flux(mu, phi, step=1e-5):
    s = np.sqrt(1 - mu**2)
    n = np.array([s * np.cos(phi), s * np.sin(phi), mu])
    gradient = np.array([(point_response(n + step * e) - point_response(n - step * e))
                         / (2 * step) for e in np.eye(3)])
    return -np.dot(n, k_xyz * gradient)


mu_nodes, mu_weights = np.polynomial.legendre.leggauss(12)
phi_nodes = 2 * pi * np.arange(24) / 24
total_heat = sum(w / 2 * 2 * pi / 24 * outward_flux((m + 1) / 2, p)
                 for m, w in zip(mu_nodes, mu_weights) for p in phi_nodes)
assert abs(total_heat - 1) < 1e-5


def along(phi):
    return point_response([np.cos(phi), np.sin(phi), 0.0])


plane_centre = quad(along, 0, 2 * pi)[0]
plane_edge_c = quad(lambda p: 2 * np.cos(p) * along(p), -pi / 2, pi / 2)[0]
plane_edge_a = quad(lambda p: 2 * np.cos(p) * along(p + pi / 2), -pi / 2, pi / 2)[0]
assert plane_edge_c / plane_centre > 2 / pi > plane_edge_a / plane_centre

# Late-time deficit at the centre, from the time integral of the heat kernel
deficit = 0.01
scaled_time = 1 / (4 * pi * deficit**2)
warmed = quad(lambda u: 2 / np.sqrt(pi) * -np.expm1(-1 / (4 * u * u)),
              0, np.sqrt(scaled_time), epsabs=1e-11, limit=200)[0]
assert abs((1 - warmed) / deficit - 1) < 0.01
settling_time = scaled_time * radius**2 * heat_capacity / k_ab
free_path = 3 * k_eff / (heat_capacity * sound_speed)

meV = const.k / const.e * 1e3
print(f"heater radius: {radius*1e9:.0f} nm")
print(f"heater power: {power*1e3:.2f} mW")
print(f"base temperature: {base_T:.0f} K")
print(f"crystal thickness: {thickness*1e9:.0f} nm")
print(f"rough conductivity along c: {k_c:.1f} W/(m K)")
print(f"rough conductivity across c: {k_ab:.1f} W/(m K)")
print(f"effective conductivity: {k_eff:.3f} W/(m K)")
print(f"heat flux: {flux*1e-4:.4e} W/cm2")
for x in (0.0, 0.5, 1.0, 1.5, 2.0):
    print(f"rise at r = {x*radius*1e9:.0f} nm: {centre*surface_rise(x):.2f} K")
print(f"disk mean rise: {centre*8/(3*pi):.2f} K")
print(f"centre rise as k_B T: {centre*meV:.3f} meV")
print(f"edge rise as k_B T: {edge*meV:.3f} meV")
print(f"edge/centre, formula: {edge/centre:.6f}")
print(f"edge/centre, finite-volume solution: {ratio_grid:.4f}")
print(f"centre in units qa/k, finite-volume: {field[0, 0]:.4f}")
print(f"disk mean in units qa/k, ring sums: {mean_numeric:.5f}")
print(f"k as 1/T, centre rise: {centre_kT:.2f} K")
print(f"k as 1/T, edge rise: {edge_kT:.2f} K")
print(f"k as 1/T, edge/centre: {edge_kT/centre_kT:.4f}")
print(f"k as 1/T, base {hot_base:.0f} K, centre rise: {centre_hot:.2f} K")
print(f"rough film conductivity: {film_k:.0f} W/(m K)")
print(f"film thickness: {film_thickness*1e9:.0f} nm")
print(f"film spreading number: {sheet_number:.4f}")
print(f"with film, centre rise: {centre_film:.2f} K")
print(f"with film, edge rise (grid value, not converged): {edge_film:.2f} K")
print(f"with film, edge/centre (grid value, not converged): {edge_film/centre_film:.4f}")
print(f"isothermal limit, finite-volume: {isothermal[0, 0]:.4f} qa/k")
print(f"isothermal limit, pi/4: {pi/4:.4f} qa/k")
print(f"rough interface resistance: {interface_resistance:.1e} m2 K/W")
print(f"interface temperature step: {flux*interface_resistance:.2f} K")
print(f"c axis in plane, edge/centre along c: {plane_edge_c/plane_centre:.4f}")
print(f"c axis in plane, edge/centre across c: {plane_edge_a/plane_centre:.4f}")
print(f"lowering by finite thickness: {depth_shift:.4f} K")
print(f"rough air conductivity: {air_k:.3f} W/(m K)")
print(f"air/crystal conductivity ratio: {air_k/k_eff:.5f}")
print(f"rough heat capacity: {heat_capacity*1e-6:.1f} MJ/(m3 K)")
print(f"rough sound speed: {sound_speed:.0f} m/s")
print(f"phonon free path from total heat capacity (underestimate): {free_path*1e9:.2f} nm")
print(f"free path / heater radius: {free_path/radius:.5f}")
print(f"time to within {deficit*100:.0f} % at centre: {settling_time*1e6:.1f} microseconds")
print("finished without a failed check")
```

Output:

```
heater radius: 500 nm
heater power: 0.50 mW
base temperature: 300 K
crystal thickness: 500000 nm
rough conductivity along c: 10.0 W/(m K)
rough conductivity across c: 7.0 W/(m K)
effective conductivity: 8.367 W/(m K)
heat flux: 6.3662e+04 W/cm2
rise at r = 0 nm: 38.05 K
rise at r = 250 nm: 35.54 K
rise at r = 500 nm: 24.22 K
rise at r = 750 nm: 13.54 K
rise at r = 1000 nm: 9.84 K
disk mean rise: 32.29 K
centre rise as k_B T: 3.278 meV
edge rise as k_B T: 2.087 meV
edge/centre, formula: 0.636620
edge/centre, finite-volume solution: 0.6365
centre in units qa/k, finite-volume: 0.9990
disk mean in units qa/k, ring sums: 0.84883
k as 1/T, centre rise: 40.56 K
k as 1/T, edge rise: 25.22 K
k as 1/T, edge/centre: 0.6219
k as 1/T, base 400 K, centre rise: 54.08 K
rough film conductivity: 30 W/(m K)
film thickness: 20 nm
film spreading number: 0.1434
with film, centre rise: 35.58 K
with film, edge rise (grid value, not converged): 26.85 K
with film, edge/centre (grid value, not converged): 0.7544
isothermal limit, finite-volume: 0.7790 qa/k
isothermal limit, pi/4: 0.7854 qa/k
rough interface resistance: 1.0e-08 m2 K/W
interface temperature step: 6.37 K
c axis in plane, edge/centre along c: 0.6553
c axis in plane, edge/centre across c: 0.6175
lowering by finite thickness: 0.0158 K
rough air conductivity: 0.026 W/(m K)
air/crystal conductivity ratio: 0.00311
rough heat capacity: 2.9 MJ/(m3 K)
rough sound speed: 6000 m/s
phonon free path from total heat capacity (underestimate): 1.44 nm
free path / heater radius: 0.00289
time to within 1 % at centre: 82.4 microseconds
finished without a failed check
```
